**Energy comparisons near the rounding limit**

The program examines the slope scale g_c = √(ε|E|k), where ε is the double-precision machine epsilon, E the stored total energy and k the curvature along the search direction. For correctly rounded energies with grid spacing u, it asserts that the counted fraction of visible decreases agrees with min(1, g²/(2ku)) within 0.006, for energies of 10² and 10⁴ hartree. It also asserts that backtracking fails at the predicted rate, that uphill steps pass the sum form of the acceptance rule at 0.1 g_c but not at 10 g_c, and that golden-section searches end with a median slope above 0.2 g_c and no slope above 2 g_c. For a model rotation curvature of 20 eV, the output gives g_c = 3.5 × 10⁻⁶ eV and 3.5 × 10⁻⁵ eV for the two energies. A restricted Hartree–Fock calculation on hydrogen fluoride shows an energy scatter of seven grid spacings and a noise threshold of 2.0 × 10⁻⁵ eV. At one tenth of that threshold, the computed energy falls in 40% of downhill steps, while the slope-based test indicates a decrease in all of them. The program further asserts that one secant step on the slope reduces it by more than a factor of 1000 in this region.

## Program and output

```python
# Result under test: energy comparisons lose reliability near the gradient
#     g_c = sqrt(eps * |E| * k),
# eps = double-precision machine epsilon, E = stored total energy,
# k = curvature along the search direction. A full step from slope g lowers
# a quadratic energy by g^2/(2k). If u is the spacing of stored energies and
# the position inside a grid cell is random, the decrease is visible with
# probability min(1, g^2/(2*k*u)).
# Internal units: hartree and radian; printed units: eV and angstrom.
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
EPS = np.finfo(float).eps
rng = np.random.default_rng(12345)
k_rotation_ev = 20.0
k_nuclear_ev = 50.0
k_rotation = k_rotation_ev / HARTREE_EV
armijo = 1.0e-4

print(f"machine epsilon = {EPS:.4e}")
print(f"1 hartree = {HARTREE_EV:.5f} eV")
print(f"model rotation curvature = {k_rotation_ev:.1f} eV")
print(f"model nuclear curvature = {k_nuclear_ev:.1f} eV/angstrom^2")
print(f"sufficient-decrease constant = {armijo:.1e}")


def random_minima(size, count):
    """Stored part and sub-grid part of random minimum energies."""
    stored = -size * (1.0 + 0.01 * rng.random(count))
    return stored, np.spacing(size) * rng.random(count)


def golden_section(size, count=20000):
    """Locate minima at x=0 using rounded energies only; return |slope|."""
    stored, remainder = random_minima(size, count)
    left = -0.01 * (0.5 + rng.random(count))
    right = 0.01 * (0.5 + rng.random(count))
    ratio = (np.sqrt(5.0) - 1.0) / 2.0
    for _ in range(70):
        width = right - left
        x1, x2 = right - ratio * width, left + ratio * width
        e1 = stored + (remainder + 0.5 * k_rotation * x1**2)
        e2 = stored + (remainder + 0.5 * k_rotation * x2**2)
        keep_left = e1 < e2
        right = np.where(keep_left, x2, right)
        left = np.where(keep_left, left, x1)
    return k_rotation * np.abs(0.5 * (left + right))


medians, spacings = [], []
for size in (1.0e2, 1.0e4):
    spacing = np.spacing(size)
    g_c = np.sqrt(EPS * size * k_rotation)
    force_c = np.sqrt(EPS * size * HARTREE_EV * k_nuclear_ev)
    print(f"--- total energy magnitude {size:.0f} hartree ---")
    print(f"energy magnitude = {size * HARTREE_EV:.2f} eV")
    print(f"epsilon times energy = {EPS * size * HARTREE_EV:.3e} eV")
    print(f"grid spacing = {spacing * HARTREE_EV:.3e} eV")
    print(f"m = epsilon*energy/spacing = {EPS * size / spacing:.4f}")
    print(f"critical rotation gradient = {g_c * HARTREE_EV:.3e} eV")
    print(f"same gradient = {g_c:.3e} hartree")
    print(f"critical force = {force_c:.3e} eV/angstrom")

    count = 200000
    for ratio in (0.1, 0.3, 1.0, 1.5):
        drop = (ratio * g_c)**2 / (2.0 * k_rotation)
        stored, remainder = random_minima(size, count)
        old = stored + (remainder + drop)
        new = stored + remainder
        seen = np.mean(new < old)
        predicted = min(1.0, drop / spacing)
        assert abs(seen - predicted) < 0.006
        print(f"g/g_c={ratio:.1f}: visible {seen:.4f}, law {predicted:.4f}")

    # Difference form: try the full step and twenty successive halvings.
    g = 0.1 * g_c
    drop = g**2 / (2.0 * k_rotation)
    stored, remainder = random_minima(size, count)
    old = stored + (remainder + drop)
    accepted = np.zeros(count, dtype=bool)
    for t in 0.5**np.arange(21):
        trial = stored + (remainder + (1.0 - t)**2 * drop)
        accepted |= trial - old <= -armijo * t * g**2 / k_rotation
    failed = 1.0 - np.mean(accepted)
    assert abs(failed - (1.0 - drop / spacing)) < 0.003
    print(f"backtracking failures at 0.1 g_c = {failed:.4f}")

    # Sum form: a step 2.5 times too long goes uphill in exact arithmetic.
    uphill_accepted = []
    for ratio in (0.1, 10.0):
        g = ratio * g_c
        drop = g**2 / (2.0 * k_rotation)
        old = stored + (remainder + drop)
        trial = stored + (remainder + (1.0 - 2.5)**2 * drop)
        bound = old - armijo * 2.5 * g**2 / k_rotation
        uphill_accepted.append(np.mean(trial <= bound))
    assert uphill_accepted[0] > 0.97 and uphill_accepted[1] == 0.0
    print(f"uphill accepted at 0.1 g_c = {uphill_accepted[0]:.4f}")
    print(f"uphill accepted at 10 g_c = {uphill_accepted[1]:.4f}")

    residual = golden_section(size)
    assert np.median(residual) > 0.2 * g_c
    assert np.max(residual) < 2.0 * g_c
    medians.append(np.median(residual))
    spacings.append(spacing)
    print(f"golden-section median g/g_c = {medians[-1] / g_c:.3f}")
    print(f"golden-section largest g/g_c = {np.max(residual) / g_c:.3f}")

median_ratio = medians[1] / medians[0]
grid_ratio = np.sqrt(spacings[1] / spacings[0])
assert abs(median_ratio / grid_ratio - 1.0) < 0.15
print(f"ratio of median residual gradients = {median_ratio:.2f}")
print(f"square root of grid-spacing ratio = {grid_ratio:.2f}")

# Real molecule: restricted Hartree-Fock, with one orbital-pair rotation.
bond = 0.92
molecule = gto.M(atom=f"H 0 0 0; F 0 0 {bond}", basis="6-31g", verbose=0)
mean_field = scf.RHF(molecule)
mean_field.conv_tol = 1.0e-11
mean_field.conv_tol_grad = 1.0e-9
mean_field.max_cycle = 100
mean_field.kernel()
assert mean_field.converged
core = mean_field.get_hcore()
nuclear = molecule.energy_nuc()
orbitals = mean_field.mo_coeff
n_ao = molecule.nao
n_occ = molecule.nelectron // 2
occupied, empty = 2, n_occ
eri = molecule.intor("int2e").reshape((n_ao,) * 4)
coulomb = eri.reshape(n_ao**2, n_ao**2)
exchange = eri.transpose(0, 2, 1, 3).reshape(n_ao**2, n_ao**2)
two_electron = coulomb - 0.5 * exchange


def energy_and_slope(angle):
    """Total energy and its derivative with respect to the rotation angle."""
    c, s = np.cos(angle), np.sin(angle)
    filled = orbitals[:, :n_occ].copy()
    filled[:, occupied] = c * orbitals[:, occupied] + s * orbitals[:, empty]
    vacant = -s * orbitals[:, occupied] + c * orbitals[:, empty]
    density = 2.0 * filled @ filled.T
    potential = (two_electron @ density.ravel()).reshape(n_ao, n_ao)
    energy = nuclear + np.sum(density * (core + 0.5 * potential))
    slope = 4.0 * filled[:, occupied] @ (core + potential) @ vacant
    return energy, slope


h = 1.0e-3
e_plus, g_plus = energy_and_slope(h)
e_minus, g_minus = energy_and_slope(-h)
e_zero, g_zero = energy_and_slope(0.0)
curvature = (g_plus - g_minus) / (2.0 * h)
curvature_from_energy = (e_plus + e_minus - 2.0 * e_zero) / h**2
assert abs(e_zero - mean_field.e_tot) < 1.0e-9
assert curvature > 0.0
assert abs(curvature_from_energy / curvature - 1.0) < 1.0e-4
trapezoid = 0.5 * (g_plus + g_zero) * h
assert abs(trapezoid / (e_plus - e_zero) - 1.0) < 1.0e-2
center = -g_zero / curvature

# True variation in this sampling interval is much smaller than one spacing.
sample_radius = 1.0e-8
spacing = np.spacing(abs(e_zero))
assert 0.5 * curvature * sample_radius**2 < 0.1 * spacing
samples = np.array([energy_and_slope(center + x)[0]
                    for x in rng.uniform(-sample_radius, sample_radius, 2000)])
noise_width = np.ptp(samples)
assert noise_width >= spacing
g_rounding = np.sqrt(EPS * abs(e_zero) * curvature)
g_noise = np.sqrt(2.0 * curvature * noise_width)


def compare_steps(ratio, count=1000):
    """Computed energy changes and slope-based changes for downhill steps."""
    angle = ratio * g_noise / curvature
    changes, slope_changes = [], []
    for _ in range(count):
        start = center + angle * (1.0 + 0.05 * rng.uniform(-1.0, 1.0))
        end = center + 0.05 * angle * rng.uniform(-1.0, 1.0)
        e0, g0 = energy_and_slope(start)
        e1, g1 = energy_and_slope(end)
        changes.append(e1 - e0)
        slope_changes.append(0.5 * (g0 + g1) * (end - start))
    return np.array(changes), np.array(slope_changes)


above, _ = compare_steps(2.0)
below, below_slope = compare_steps(0.1)
assert np.all(above < 0.0)
assert np.mean(below < 0.0) < 0.7
assert np.all(below_slope < 0.0)

# A secant step uses slopes only, starting below the energy-noise threshold.
a0 = center + 0.1 * g_noise / curvature
a1 = center + 0.05 * g_noise / curvature
s0, s1 = energy_and_slope(a0)[1], energy_and_slope(a1)[1]
a2 = a1 - s1 * (a1 - a0) / (s1 - s0)
s2 = energy_and_slope(a2)[1]
assert abs(s2) < 1.0e-3 * abs(s0)

print("--- hydrogen fluoride, RHF/6-31G ---")
print(f"bond length = {bond:.2f} angstrom")
print(f"total energy = {e_zero * HARTREE_EV:.4f} eV")
print(f"rotation curvature = {curvature * HARTREE_EV:.4f} eV")
print(f"energy scatter, full width = {noise_width * HARTREE_EV:.3e} eV")
print(f"scatter / grid spacing = {noise_width / spacing:.1f}")
print(f"rounding-only g_c = {g_rounding * HARTREE_EV:.3e} eV")
print(f"measured-noise threshold = {g_noise * HARTREE_EV:.3e} eV")
print(f"energy falls at 2 thresholds = {np.mean(above < 0):.3f}")
print(f"energy falls at 0.1 threshold = {np.mean(below < 0):.3f}")
print(f"energy equal at 0.1 threshold = {np.mean(below == 0):.3f}")
print(f"energy rises at 0.1 threshold = {np.mean(below > 0):.3f}")
print(f"slope test falls at 0.1 threshold = {np.mean(below_slope < 0):.3f}")
print(f"gradient before secant = {abs(s0) * HARTREE_EV:.3e} eV")
print(f"gradient after secant = {abs(s2) * HARTREE_EV:.3e} eV")
print("finished without a failed check")
```

Printed output:

```
machine epsilon = 2.2204e-16
1 hartree = 27.21139 eV
model rotation curvature = 20.0 eV
model nuclear curvature = 50.0 eV/angstrom^2
sufficient-decrease constant = 1.0e-04
--- total energy magnitude 100 hartree ---
energy magnitude = 2721.14 eV
epsilon times energy = 6.042e-13 eV
grid spacing = 3.867e-13 eV
m = epsilon*energy/spacing = 1.5625
critical rotation gradient = 3.476e-06 eV
same gradient = 1.277e-07 hartree
critical force = 5.496e-06 eV/angstrom
g/g_c=0.1: visible 0.0075, law 0.0078
g/g_c=0.3: visible 0.0696, law 0.0703
g/g_c=1.0: visible 0.7807, law 0.7812
g/g_c=1.5: visible 1.0000, law 1.0000
backtracking failures at 0.1 g_c = 0.9926
uphill accepted at 0.1 g_c = 0.9903
uphill accepted at 10 g_c = 0.0000
golden-section median g/g_c = 0.829
golden-section largest g/g_c = 1.247
--- total energy magnitude 10000 hartree ---
energy magnitude = 272113.86 eV
epsilon times energy = 6.042e-11 eV
grid spacing = 4.950e-11 eV
m = epsilon*energy/spacing = 1.2207
critical rotation gradient = 3.476e-05 eV
same gradient = 1.277e-06 hartree
critical force = 5.496e-05 eV/angstrom
g/g_c=0.1: visible 0.0060, law 0.0061
g/g_c=0.3: visible 0.0552, law 0.0549
g/g_c=1.0: visible 0.6092, law 0.6104
g/g_c=1.5: visible 1.0000, law 1.0000
backtracking failures at 0.1 g_c = 0.9939
uphill accepted at 0.1 g_c = 0.9923
uphill accepted at 10 g_c = 0.0000
golden-section median g/g_c = 0.944
golden-section largest g/g_c = 1.410
ratio of median residual gradients = 11.38
square root of grid-spacing ratio = 11.31
--- hydrogen fluoride, RHF/6-31G ---
bond length = 0.92 angstrom
total energy = -2720.6876 eV
rotation curvature = 76.6081 eV
energy scatter, full width = 2.707e-12 eV
scatter / grid spacing = 7.0
rounding-only g_c = 6.803e-06 eV
measured-noise threshold = 2.037e-05 eV
energy falls at 2 thresholds = 1.000
energy falls at 0.1 threshold = 0.397
energy equal at 0.1 threshold = 0.240
energy rises at 0.1 threshold = 0.363
slope test falls at 0.1 threshold = 1.000
gradient before secant = 2.037e-06 eV
gradient after secant = 1.454e-13 eV
finished without a failed check
```
